# Does undoped graphene have a Keldysh screening length?: test program

```python
"""Static random-phase screening of undoped graphene.

Result under test (Hartree atomic units, Dirac cones of velocity v, two
spins and two valleys): epsilon(q) = 1 + pi/(2 v), independent of q.
A gapped cone instead has epsilon = 1 + r0 q at small q, r0 = 4/(3 gap).

Program units: eV and nm.  HV = hbar*v, COUL = e^2/(4 pi eps0),
G = spin times valley degeneracy, q = wave vector (1/nm),
mass = half the gap (eV), temp = k_B T (eV), mu = chemical potential (eV).
The polarizability is positive, in 1/(eV nm^2).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.interpolate import CubicSpline
from scipy.special import expit, j0, y0, struve, ellipe, ellipkm1

G = 4
velocity = 1.0e6                       # m/s, rough typical value
bond = 0.142                           # nm, rough typical value
HV = const.hbar * velocity / const.e * 1e9
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9
KB = const.k / const.e
v_atomic = velocity / (const.fine_structure * const.c)
eps_cone = 1 + np.pi / (2 * v_atomic)


def bands(kx, ky, mass):
    """Energies and spinors of the two-band Dirac Hamiltonian."""
    h = np.zeros(kx.shape + (2, 2), dtype=complex)
    h[..., 0, 0] = mass
    h[..., 1, 1] = -mass
    h[..., 0, 1] = HV * (kx - 1j * ky)
    h[..., 1, 0] = HV * (kx + 1j * ky)
    return np.linalg.eigh(h)


def polarizability(q, mass=0.0, temp=0.0, mu=0.0, n=64):
    """Static response from its definition, by quadrature over k.

    The half plane nearer to k = 0 than to k = -q is integrated in polar
    coordinates; the other half and the mirror image are equal to it.
    """
    x, w = np.polynomial.legendre.leggauss(n)
    x, w = (x + 1) / 2, w / 2
    scale = q + (mass + temp) / HV
    total = 0.0
    for start in (0.0, np.pi / 2):
        phi = start + np.pi / 2 * x
        if start == 0.0:
            t_end = np.ones(n)
        else:
            t_end = q / (q + 2 * scale * np.abs(np.cos(phi)))
        t = t_end[:, None] * x
        k = scale * t / (1 - t)
        weight = (k * scale / (1 - t)**2 * t_end[:, None] * w
                  * (np.pi / 2 * w)[:, None])
        kx, ky = k * np.cos(phi)[:, None], k * np.sin(phi)[:, None]
        e1, u1 = bands(kx, ky, mass)
        e2, u2 = bands(kx + q, ky, mass)
        overlap = np.abs(np.swapaxes(u1.conj(), -1, -2) @ u2)**2
        if temp > 0:
            f1, f2 = expit((mu - e1) / temp), expit((mu - e2) / temp)
            slope = (f1 * (1 - f1) / temp)[..., :, None]
        else:
            f1 = f2 = np.broadcast_to([1.0, 0.0], e1.shape)
            slope = 0.0
        de = e1[..., :, None] - e2[..., None, :]
        df = f2[..., None, :] - f1[..., :, None]
        close = np.abs(de) <= 1e-6 * temp
        ratio = np.where(close, slope, df / np.where(close, 1.0, de))
        total += np.sum(weight * np.sum(overlap * ratio, axis=(-1, -2)))
    return G * total / np.pi**2


def epsilon(q, **kw):
    return 1 + 2 * np.pi * COUL / q * polarizability(q, **kw)


# Massless cones: linear polarizability, constant dielectric function
q_list = [0.002, 0.2, 2.0]
eps_numeric = [epsilon(q, n=100) for q in q_list]
for value in eps_numeric:
    assert abs(value / eps_cone - 1) < 1e-5

# Gapped cones: the Keldysh law at small q, and its failure at fixed q
q_ref = 0.2
gaps = [0.4, 0.1, 0.01]
r0_list = [4 * COUL / (3 * gap) for gap in gaps]
for gap, r0 in zip(gaps, r0_list):
    q_small = 0.05 * (gap / 2) / HV
    assert abs((epsilon(q_small, mass=gap / 2, n=100) - 1)
               / (r0 * q_small) - 1) < 0.01
eps_gapped = [epsilon(q_ref, mass=gap / 2, n=100) for gap in gaps]
assert abs(eps_gapped[-1] / eps_cone - 1) < 0.01
assert 1 + r0_list[-1] * q_ref > 5 * eps_cone

# Thermal carriers: long-wave limit, and recovery of the constant when cold
room = KB * 300
thermal_limit = G * room * np.log(2) / (np.pi * HV**2)
assert abs(polarizability(0.02 * room / HV, temp=room, n=120)
           / thermal_limit - 1) < 1e-3
assert abs(epsilon(q_ref, temp=KB * 4, n=120) / eps_cone - 1) < 1e-3
eps_room = epsilon(q_ref, temp=room, n=100)
mu_residual = HV * np.sqrt(np.pi * 1e10 * 1e-14)
eps_doped = epsilon(q_ref, temp=room, mu=mu_residual, n=100)


def screening_table(unit, at_zero, **kw):
    """Spline of 1/epsilon against u = x/(4+x), with x = q/unit."""
    u = np.linspace(0, 1, 41)
    inner = [1 / epsilon(unit * 4 * s / (1 - s), **kw) for s in u[1:-1]]
    return CubicSpline(u, [at_zero] + inner + [1 / eps_cone])


x_grid = np.linspace(0, 300, 300001)


def screened_fraction(r, unit, table):
    """r V(r)/COUL: the 1/r part is split off, the rest integrated."""
    change = table(x_grid / (4 + x_grid)) - 1 / eps_cone
    return 1 / eps_cone + r * unit * simpson(
        j0(x_grid * unit * r) * change, x=x_grid)


# Real space, gapped cone: cone constant close by, bare charge far away
mass_demo = 0.05
unit_gap = mass_demo / HV
gap_table = screening_table(unit_gap, 1.0, mass=mass_demo)
near_fraction = screened_fraction(0.05, unit_gap, gap_table)
far_fraction = screened_fraction(400.0, unit_gap, gap_table)
assert abs(near_fraction * eps_cone - 1) < 0.03
assert abs(far_fraction - 1) < 0.02

# Real space at finite temperature; r V depends on r*temp only
unit_room = room / HV
room_table = screening_table(unit_room, 0.0, temp=room)
radii = [1.0, 5.0, 50.0]
energy_cone = [COUL / (eps_cone * r) for r in radii]
energy_room = [COUL / r * screened_fraction(r, unit_room, room_table)
               for r in radii]
energy_cold = COUL / 5 * screened_fraction(5 * 10 / 300, unit_room,
                                         room_table)
assert abs(energy_cold / energy_cone[1] - 1) < 0.03
assert energy_room[2] < 0.5 * energy_cone[2]

# A Keldysh form matched to graphene at one wave vector
r_match = (eps_cone - 1) / q_ref


def keldysh(r, r0):
    return COUL * np.pi / (2 * r0) * (struve(0, r / r0) - y0(r / r0))


for r in radii:
    direct = quad(lambda t: np.exp(-t) / np.hypot(r, r_match * t),
                  0, np.inf, epsabs=1e-11, limit=200)[0]
    assert abs(keldysh(r, r_match) / (COUL * direct) - 1) < 1e-6
energy_keldysh = [keldysh(r, r_match) for r in radii]
assert energy_keldysh[0] < energy_cone[0]
assert energy_keldysh[2] > 2 * energy_cone[2]

# Honeycomb pi band: zone sum with spin 2, valleys arise by themselves
hopping = 2 * HV / (3 * bond)
cell_area = 3 * np.sqrt(3) / 2 * bond**2


def lattice_polarizability(q, n=1500):
    a1 = bond * np.array([np.sqrt(3) / 2, -1.5])
    phase = 2 * np.pi * (np.arange(n) + 0.5) / n
    p1, p2 = np.exp(1j * phase)[:, None], np.exp(1j * phase)[None, :]
    shift = np.exp(1j * q * a1[0])     # q lies along x
    f1 = 1 + p1 + p2
    f2 = 1 + p1 * shift + p2 / shift
    m1, m2 = np.abs(f1), np.abs(f2)
    cosine = (f1.conj() * f2).real / (m1 * m2)
    return 2 / cell_area * np.mean((1 - cosine) / (hopping * (m1 + m2)))


lattice_ratio = [lattice_polarizability(q) / (G * q / (16 * HV))
                 for q in (0.5, 1.0)]
assert abs(2 * lattice_ratio[0] - lattice_ratio[1] - 1) < 0.01

# Exchange with the statically screened interaction
beta = COUL / (HV * eps_cone)
cutoff = np.sqrt(2 * np.pi / cell_area)  # two discs fill the zone


def velocity_gain(k):
    """Exchange energy gain at wave vector k, relative to hbar*v*k."""
    def integrand(p):
        s = k + p
        big_k = ellipkm1(((p - k) / s)**2)
        big_e = ellipe(4 * k * p / s**2)
        angular = ((k * k + p * p) * 4 * big_k / s
                   - 4 * s * big_e) / (2 * k * p)
        return p * angular
    inside = quad(integrand, 0, k, limit=200)[0]
    outside = quad(integrand, k, cutoff, limit=200)[0]
    return beta / (4 * np.pi * k) * (inside + outside)


log_slope = (velocity_gain(0.02) - velocity_gain(0.2)) / np.log(10)
assert abs(log_slope / (beta / 4) - 1) < 0.01
gain_ref = velocity_gain(q_ref)


# Dirac particle at a point charge: radial exponents for j = 1/2
def radial_exponents(b):
    return np.linalg.eigvals(np.array([[0.0, -b], [b, -1.0]]))


predicted = -0.5 + np.sqrt(0.25 - beta**2)
assert abs(max(radial_exponents(beta).real) - predicted) < 1e-8
assert np.max(np.abs(np.imag(radial_exponents(0.49)))) < 1e-12
assert np.max(np.abs(np.imag(radial_exponents(0.51)))) > 0.05

# Sigma electrons: assumed 1 cubic angstrom per atom, two atoms per cell
sigma_length = 2 * np.pi * 2 * 1e-3 / cell_area

print(f"cone velocity = {velocity:.2e} m/s")
print(f"cone velocity = {v_atomic:.4f} atomic units")
print(f"hbar v = {HV:.4f} eV nm")
print(f"e^2/(4 pi eps0) = {COUL:.4f} eV nm")
print(f"epsilon, formula = {eps_cone:.4f}")
for q, value in zip(q_list, eps_numeric):
    print(f"q = {q:g} 1/nm: epsilon, quadrature = {value:.4f}, "
          f"(eps-1)/q = {(value - 1) / q:.2f} nm")
print(f"screening charge at impurity = {-(1 - 1 / eps_cone):.4f} e")
print(f"reference wave vector = {q_ref:.2f} 1/nm")
for gap, r0, value in zip(gaps, r0_list, eps_gapped):
    print(f"gap {gap:g} eV: r0 = {r0:.2f} nm, epsilon(q_ref) = "
          f"{value:.3f}, 1+r0*q_ref = {1 + r0 * q_ref:.3f}")
print(f"gap 0.1 eV: hbar v/mass = {1 / unit_gap:.2f} nm")
print(f"gap 0.1 eV: r V/COUL at 0.05 nm = {near_fraction:.4f}")
print(f"gap 0.1 eV: r V/COUL at 400 nm = {far_fraction:.4f}")
print(f"Keldysh length matched at q_ref = {r_match:.2f} nm")
for r, a, b, c in zip(radii, energy_cone, energy_keldysh, energy_room):
    print(f"r = {r:g} nm: cone {1e3 * a:.2f}, Keldysh {1e3 * b:.2f}, "
          f"cone at 300 K {1e3 * c:.2f} meV")
print(f"r = 5 nm: cone at 10 K = {1e3 * energy_cold:.2f} meV")
print(f"k_B T at 300 K = {1e3 * room:.2f} meV")
print(f"thermal length hbar v/(k_B T), 300 K = {1 / unit_room:.2f} nm")
print(f"thermal screening wave vector, 300 K = "
      f"{2 * np.pi * COUL * thermal_limit:.4f} 1/nm")
print(f"epsilon(q_ref) at 300 K = {eps_room:.3f}")
print(f"Fermi level for 1e10 cm^-2 at 0 K = {1e3 * mu_residual:.2f} meV")
print(f"epsilon(q_ref), 300 K and this level = {eps_doped:.3f}")
print(f"bond length = {bond:.3f} nm, hopping = {hopping:.3f} eV")
print(f"lattice/cone polarizability, q = 0.5 1/nm: {lattice_ratio[0]:.4f}")
print(f"lattice/cone polarizability, q = 1.0 1/nm: {lattice_ratio[1]:.4f}")
print(f"same ratio extrapolated to q = 0: "
      f"{2 * lattice_ratio[0] - lattice_ratio[1]:.4f}")
print("assumed sigma polarizability = 1 cubic angstrom per atom")
print(f"sigma length = {sigma_length:.3f} nm")
print(f"sigma addition to epsilon(q_ref) = {sigma_length * q_ref:.3f}")
print(f"exchange cutoff = {cutoff:.2f} 1/nm")
print(f"exchange energy gain at q_ref = {100 * gain_ref:.1f} percent")
print(f"exchange log slope = {log_slope:.4f}, beta/4 = {beta / 4:.4f}")
print(f"epsilon with all energies raised by this gain = "
      f"{1 + (eps_cone - 1) / (1 + gain_ref):.3f}")
print(f"screened coupling beta = {beta:.4f} (collapse at 0.5)")
print("all assertions hold")
```

Running it gives:

```
cone velocity = 1.00e+06 m/s
cone velocity = 0.4571 atomic units
hbar v = 0.6582 eV nm
e^2/(4 pi eps0) = 1.4400 eV nm
epsilon, formula = 4.4364
q = 0.002 1/nm: epsilon, quadrature = 4.4364, (eps-1)/q = 1718.21 nm
q = 0.2 1/nm: epsilon, quadrature = 4.4364, (eps-1)/q = 17.18 nm
q = 2 1/nm: epsilon, quadrature = 4.4364, (eps-1)/q = 1.72 nm
screening charge at impurity = -0.7746 e
reference wave vector = 0.20 1/nm
gap 0.4 eV: r0 = 4.80 nm, epsilon(q_ref) = 1.921, 1+r0*q_ref = 1.960
gap 0.1 eV: r0 = 19.20 nm, epsilon(q_ref) = 3.514, 1+r0*q_ref = 4.840
gap 0.01 eV: r0 = 192.00 nm, epsilon(q_ref) = 4.418, 1+r0*q_ref = 39.399
gap 0.1 eV: hbar v/mass = 13.16 nm
gap 0.1 eV: r V/COUL at 0.05 nm = 0.2284
gap 0.1 eV: r V/COUL at 400 nm = 0.9978
Keldysh length matched at q_ref = 17.18 nm
r = 1 nm: cone 324.58, Keldysh 252.64, cone at 300 K 294.64 meV
r = 5 nm: cone 64.92, Keldysh 133.18, cone at 300 K 37.99 meV
r = 50 nm: cone 6.49, Keldysh 26.71, cone at 300 K 0.06 meV
r = 5 nm: cone at 10 K = 63.91 meV
k_B T at 300 K = 25.85 meV
thermal length hbar v/(k_B T), 300 K = 25.46 nm
thermal screening wave vector, 300 K = 0.4765 1/nm
epsilon(q_ref) at 300 K = 4.942
Fermi level for 1e10 cm^-2 at 0 K = 11.67 meV
epsilon(q_ref), 300 K and this level = 4.980
bond length = 0.142 nm, hopping = 3.090 eV
lattice/cone polarizability, q = 0.5 1/nm: 1.0017
lattice/cone polarizability, q = 1.0 1/nm: 1.0001
same ratio extrapolated to q = 0: 1.0033
assumed sigma polarizability = 1 cubic angstrom per atom
sigma length = 0.240 nm
sigma addition to epsilon(q_ref) = 0.048
exchange cutoff = 10.95 1/nm
exchange energy gain at q_ref = 60.3 percent
exchange log slope = 0.1233, beta/4 = 0.1233
epsilon with all energies raised by this gain = 3.144
screened coupling beta = 0.4931 (collapse at 0.5)
all assertions hold
```
